# Quantum capacitance and the penetration field sign change in GaAs double layers

**Question**

I am trying to understand field penetration through a two-dimensional electron layer. My structure has two GaAs wells, each 10 nm wide, separated by a 15 nm AlGaAs barrier, with a metal gate 100 nm above the centre of the upper well. Both layers are grounded. I change the gate voltage a little and ask how much of the field change gets past the upper layer.

I have read that the capacitance of a gated layer is a geometric term in series with a term containing $d\mu/dn$, but I cannot derive it without worrying about which potential $\mu$ is measured from. For free electrons $d\mu/dn$ is positive, and I get a small leakage of the expected sign. With exchange included, $d\mu/dn$ seems to turn negative at low density. Does the field between the layers then really point the wrong way? Why is such a layer not unstable? And at what density should the sign change in my wells?

**Answer**

Yes, the field change between the layers can reverse. The derivation needs only Gauss's law and equality of electrochemical potentials. The density of the reversal needs more care, because the thickness of your wells matters a great deal.

**One layer and a gate**

Write the energy needed to add an electron to the layer as $\mu(n)-e\phi$. Here $\phi$ is the electrostatic potential at the layer, and $\mu(n)$ is the chemical potential of the electron liquid with its average electrostatic energy removed. This split settles your question about the reference: $\mu$ contains kinetic, exchange and correlation energy, and the geometry sits in $\phi$. For now the layer is a sheet of zero thickness.

Let the gate be at distance $D$, the permittivity be $\varepsilon$, and fields be positive when they point from the gate into the structure. The field behind the layer is held fixed. If the density rises by $\delta n$, Gauss's law gives

$$\delta E_0=\frac{e\,\delta n}{\varepsilon},\qquad \delta(\phi_{\rm gate}-\phi)=D\,\delta E_0 .$$

A voltmeter reads differences of electrochemical potential. The gate is an ideal metal whose own chemical potential does not change, so

$$e\,\delta V=e\,\delta(\phi_{\rm gate}-\phi)+\delta\mu=\left(\frac{e^2D}{\varepsilon}+\frac{d\mu}{dn}\right)\delta n .$$

The capacitance per area is $C=e\,\delta n/\delta V$. Dividing by $e^2\delta n$ gives

$$\boxed{\frac1C=\frac D\varepsilon+\frac1{e^2}\frac{d\mu}{dn}=\frac{D+\lambda}{\varepsilon}},\qquad \lambda\equiv\frac{\varepsilon}{e^2}\frac{d\mu}{dn}.$$

The length $\lambda$ (called L in the numerical output) acts as an addition to the gate distance. A negative $\lambda$ makes the capacitance larger than its geometric value.

**Two grounded layers**

Put layer 2 a distance $d$ behind layer 1, and hold the field behind layer 2 fixed. Call the field between the layers $E_p$. Gauss's law at each layer gives

$$\delta E_p=\frac{e\,\delta n_2}{\varepsilon},\qquad \delta E_0=\frac{e(\delta n_1+\delta n_2)}{\varepsilon}.$$

Both layers are grounded, so $\delta\mu_1-e\,\delta\phi_1=\delta\mu_2-e\,\delta\phi_2$. The potential falls along the field, $\delta(\phi_1-\phi_2)=d\,\delta E_p$, and therefore

$$\delta\mu_1-\delta\mu_2=e\,d\,\delta E_p=\frac{e^2d}{\varepsilon}\,\delta n_2 .$$

Multiply by $\varepsilon/e^2$ and collect the terms in $\delta n_2$:

$$\lambda_1\,\delta n_1=(d+\lambda_2)\,\delta n_2 .$$

The transmitted fraction of the field change is then

$$\boxed{R=\frac{\delta E_p}{\delta E_0}=\frac{\delta n_2}{\delta n_1+\delta n_2}=\frac{\lambda_1}{d+\lambda_1+\lambda_2}} .$$

If $\lambda_1\to\infty$, layer 1 accepts no charge and the whole field passes, $R\to1$. If $\lambda_1=0$, it screens completely. If $\lambda_1<0$ with a positive denominator, it overscreens: adding electrons lowers $\mu_1$, so layer 1 draws further electrons from layer 2 through the common ground. The loss of electrons from layer 2 is what reverses $\delta E_p$.

The gate sees both layers. From $e\,\delta V=eD\,\delta E_0+\delta\mu_1$ and $\delta n_1=(1-R)(\delta n_1+\delta n_2)$,

$$\frac1{C_{\rm tot}}=\frac{D+\lambda_1(1-R)}{\varepsilon}.$$

**Why this is not an instability**

Stability concerns the total energy, including the fields. Its second derivatives with respect to $n_1,n_2$ at fixed gate voltage form the matrix

$$\frac{e^2}{\varepsilon}\begin{pmatrix}D+\lambda_1&D\\ D&D+d+\lambda_2\end{pmatrix}.$$

Uniform density changes are stable if $D+\lambda_1>0$ and the determinant is positive:

$$D(d+\lambda_1+\lambda_2)+\lambda_1(d+\lambda_2)>0 .$$

Suppose $d+\lambda_2>0$, as here. For $\lambda_1<0$ the second term is negative, so stability forces $d+\lambda_1+\lambda_2>0$. For $\lambda_1\ge0$ that sum is positive anyway. Hence $R$ has the sign of $\lambda_1$. In your structure $D$ is 100 nm and $d$ is 25 nm, while $|\lambda_1|$ is a few nanometres at most in the density range considered below, so the field energy easily pays for the negative term. This covers uniform changes only. For an in-plane modulation of wave vector $q\gg1/d$ the geometric length shrinks to $1/2q$, which falls to $|\lambda_1|$ only at $q$ beyond $2k_F$ for these densities, where a local $d\mu/dn$ no longer applies.

**The sign of $d\mu/dn$ in an ideal sheet**

Use effective atomic units, with length $a_B=4\pi\varepsilon\hbar^2/(me^2)$. Then $e^2/\varepsilon=4\pi$ and $\lambda=(a_B/4\pi)\,d\mu/dn$, with the derivative in these units. With two spins and one valley, $n=k_F^2/2\pi$. Define $r_s$ by $n=1/(\pi r_s^2)$, so $k_F=\sqrt2/r_s$.

*Kinetic part.* The Fermi energy is $k_F^2/2=\pi n$. Its derivative is $\pi$, which gives $\lambda=a_B/4$ at every density.

*Exchange part.* To first order in the interaction, an electron added at the Fermi circle gains exchange energy with the occupied states of its own spin:

$$\mu_x=-\int_{\rm occ}\frac{d^2k'}{(2\pi)^2}\,\frac{2\pi}{|\mathbf k-\mathbf k'|},\qquad |\mathbf k|=k_F .$$

Use polar coordinates $(q,\theta)$ centred on $\mathbf k$, with $\theta=0$ pointing to the centre of the circle. A chord has length $2k_F\cos\theta$, and the factor $q$ in the area element cancels $1/q$:

$$\mu_x=-\frac1{2\pi}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{2k_F}{\pi}.$$

Since $dk_F/dn=\pi/k_F$, we have $d\mu_x/dn=-2/k_F=-\sqrt2\,r_s$. Together,

$$\lambda=\frac{a_B}{4}\left(1-\frac{\sqrt2\,r_s}{\pi}\right)\quad\text{(kinetic and exchange)} .$$

The sign changes at $r_s=\pi/\sqrt2\approx2.22$, or $n=2/\pi^3$ in units of $a_B^{-2}$.

*Correlation part.* At such $r_s$ first order is not enough. Let $\epsilon_c(r_s)$ be the correlation energy per electron. From $n=1/(\pi r_s^2)$ follows $d/dn=-(\pi r_s^3/2)\,d/dr_s$, so

$$\mu_c=\frac{d(n\epsilon_c)}{dn}=\epsilon_c-\frac{r_s}{2}\epsilon_c',$$

$$\frac{d\mu_c}{dn}=-\frac{\pi r_s^3}{2}\left(\epsilon_c'-\frac{\epsilon_c'}2-\frac{r_s\epsilon_c''}{2}\right)=\frac{\pi r_s^3}{4}\left(r_s\epsilon_c''-\epsilon_c'\right).$$

I take $\epsilon_c$ of the unpolarized liquid from the Attaccalite–Moroni–Gori-Giorgi–Bachelet fit to quantum Monte Carlo energies.

For GaAs I use the rough values $m=0.067\,m_e$ and relative permittivity 12.9, so $a_B=10.19$ nm and $a_B/4=2.55$ nm. Exchange alone puts the sign change at $6.2\times10^{10}\ \mathrm{cm^{-2}}$. Correlation moves it to $7.4\times10^{10}\ \mathrm{cm^{-2}}$, and the Tanatar–Ceperley fit gives the same value to this accuracy.

**What the well thickness does**

Let $p(z)$ be the normalized, symmetric density profile across a well, with $z$ pointing towards the gate, and first keep its shape rigid. There are two corrections, of opposite sign.

The first is electrostatic. Inside the layer, the part of the charge below $z$ adds to the field from behind:

$$E(z)=E_p+\frac{en}{\varepsilon}\int_{-\infty}^{z}p(z')\,dz' .$$

Going towards the gate the potential rises, so an electron inside has less energy than the field from behind, extrapolated to the centre, would suggest. Integrate the field once more and average over $p(z)$. The $E_p$ term vanishes by symmetry, and the energy shift is

$$-\frac{e^2n}{\varepsilon}\iint_{z'<z}p(z)p(z')(z-z')\,dz\,dz'=-\frac{e^2n}{2\varepsilon}\,\bar s,\qquad \bar s=\langle|z-z'|\rangle .$$

This shift belongs in $\mu$, and it adds $-\bar s/2$ to $\lambda$.

The second is weaker exchange. The Coulomb interaction of two planes a distance $|z-z'|$ apart is $(2\pi/q)e^{-q|z-z'|}$, so the integrand above acquires $F(q)=\langle e^{-q|z-z'|}\rangle$:

$$\mu_x=-\frac1{2\pi}\int_{-\pi/2}^{\pi/2}d\theta\int_0^{2k_F\cos\theta}F(q)\,dq .$$

Differentiating the upper limit and using $dk_F/dn=\pi/k_F$,

$$\frac{d\mu_x}{dn}=-\frac1{k_F}\int_{-\pi/2}^{\pi/2}\cos\theta\,F(2k_F\cos\theta)\,d\theta .$$

Because $e^{-x}\ge1-x$, we have $F\ge1-q\bar s$. Inserting this bound shows that the exchange correction to $d\mu/dn$ is at most $2\bar s\int\cos^2\theta\,d\theta=\pi\bar s$, which is $\bar s/4$ in $\lambda$. Exchange therefore gives back at most half of the electrostatic term.

For your well, with a barrier height of 0.25 eV, $\bar s\approx2.8$ nm. The balance at the new sign change, $r_s=1.36$, is:

- kinetic and sheet exchange: $2.547\,(1-\sqrt2\times1.362/\pi)=+0.99$ nm;
- electrostatic thickness term: $-1.40$ nm;
- weakening of exchange: $+0.50$ nm;
- correlation, taken from the sheet for now: $-0.09$ nm.

The sign change has moved to $n^*=16.5\times10^{10}\ \mathrm{cm^{-2}}$, more than twice the sheet value. Exchange is still needed at this density: without it the other terms sum to $+1.06$ nm. At high density $d\mu_x/dn$ vanishes, and a rigid profile leaves $\lambda\to2.55-1.40=1.15$ nm, which is positive.

**Numbers for your structure**

The centres of the wells are $d=25$ nm apart. I keep layer 2 at $20\times10^{10}\ \mathrm{cm^{-2}}$, where $\lambda_2=1.06$ nm for a sheet and 0.15 nm for the well. Free electrons in two ideal sheets would give $R=2.547/(25+5.094)=8.5\,\%$ at any density. In the rigid wells the electrostatic thickness term lowers this to $1.147/(25+2.294)=4.2\,\%$. With interactions, using sheet correlation for the wells too:

| $n_1$ ($10^{10}$ cm$^{-2}$) | $\lambda_1$ sheet (nm) | $R$ sheet (%) | $\lambda_1$ well (nm) | $R$ well (%) |
|---|---|---|---|---|
| 30 | 1.34 | 4.9 | 0.40 | 1.6 |
| 20 | 1.06 | 3.9 | 0.15 | 0.6 |
| 10 | 0.38 | 1.5 | −0.48 | −1.9 |
| 5 | −0.62 | −2.4 | −1.44 | −6.1 |
| 3 | −1.66 | −6.8 | −2.46 | −10.8 |

Take the well at $n_1=5\times10^{10}\ \mathrm{cm^{-2}}$:

$$R=\frac{-1.440}{25-1.440+0.145}=-0.061 .$$

Per 1 kV/cm of added gate field, the total density rises by $7.13\times10^9\ \mathrm{cm^{-2}}$. Layer 1 gains $7.56\times10^9$ and layer 2 loses $0.43\times10^9\ \mathrm{cm^{-2}}$. The field change between the layers is $-61$ V/cm. These are linear-response values; 1 kV/cm would change $n_1$ by 15 %, so a measurement should use a smaller modulation and scale them down.

The gate capacitance shows the same physics less clearly. The geometric value is 114.2 nF/cm². With both layers grounded it becomes $114.22/[1-0.01440\times1.061]=116.0$ nF/cm², only 1.6 % higher. The penetration field has no background set by $D$ to subtract. In a well it does contain the electrostatic thickness term. At this density that term, $-1.40$ nm, is nearly as large as the whole $\lambda_1$, so both it and the kinetic $+2.55$ nm must be subtracted before the interaction part can be read off.

As a test of the linear formula in the sheet model, I found the densities that make the full nonlinear energy stationary at two nearby gate voltages, for $n_1=3$, 5 and $15\times10^{10}\ \mathrm{cm^{-2}}$ and the same $D$, $d$ and $n_2$. The resulting $R$ agreed with the formula to within 0.5 % of its value, and the energy was convex in all three cases.

**How firm is the predicted density?**

The profile is not really rigid: the gate-side field pulls its centroid towards the gate by some $\bar z$. A self-consistent subband calculation, with zero static field behind the layer, changes $\lambda_1$ by $+0.06$ nm at $n^*$ and lowers $n^*$ by about $1.3\times10^{10}\ \mathrm{cm^{-2}}$.

The positive sign can be understood to leading order, keeping only the shift of the centroid and not the change of width. The displacement reduces the field energy by $e^2n^2\bar z/2\varepsilon$, and half of this is spent on deforming the wave function. The net change is $-e^2n^2\bar z/4\varepsilon$ with $\bar z\propto n$, so its derivative shifts $\mu$ as seen from the gate by $-3e^2n\bar z/4\varepsilon$. Seen from behind, the reference potential differs by $+e^2n\bar z/\varepsilon$, which leaves $+e^2n\bar z/4\varepsilon$. One more derivative gives $+\bar z/2$ in the $\lambda_1$ that fixes the sign of $R$, but $-3\bar z/2$, here about $-0.2$ nm, in the one-layer capacitance. Beyond the rigid model, the two quantities therefore do not cross their geometric values at the same density.

Treating layer 2 as an ideal mirror that screens exchange lowers $n^*$ by another $0.3\times10^{10}\ \mathrm{cm^{-2}}$. A temperature of 1 K shifts it by only about $0.01\times10^{10}$. The second subband lies about 93 meV up, against a Fermi energy of 5.9 meV, and the tunnel splitting of balanced wells, overestimated by using the GaAs mass in the barrier too, is about 3 µeV.

Correlation is less certain, because I used its sheet value in a well. Without correlation the rigid-profile result would be about $14.6\times10^{10}$ instead of $16.5\times10^{10}\ \mathrm{cm^{-2}}$. The interaction is softer in a well, which weakens correlation, and the weakening itself grows with density. The correlation part of $d\mu/dn$ can therefore become positive. A random-phase estimate with the form factor $F(q)$ of the well gives about $+0.05$ to $+0.1$ nm in $\lambda$, depending on whether a Hubbard local-field factor is included, and puts the rigid-profile sign change at 13 to $14\times10^{10}\ \mathrm{cm^{-2}}$. The two downward shifts were evaluated at $n^*$ and are somewhat smaller at this lower density. Together these estimates put the sign change at **about $1.2$ to $1.3\times10^{11}\ \mathrm{cm^{-2}}$**. This is an estimate, not a bound. In the sheet at $10^{11}\ \mathrm{cm^{-2}}$ the two random-phase variants give $-0.20$ and $-0.12$ nm against the Monte Carlo $-0.16$ nm, and they need not bracket the value in a well. A self-consistent (STLS) local field, which follows the sheet values to about 10 %, gives only about $+0.03$ nm near the crossing, favours the upper end of the range, and gives $R\approx-5\,\%$ at $n_1=5\times10^{10}\ \mathrm{cm^{-2}}$. The random-phase estimate makes $R$ at $n_1=5\times10^{10}\ \mathrm{cm^{-2}}$ about $-4\,\%$ instead of the $-6\,\%$ in the table. At $1.0\times10^{11}$ the rigid-well value of $-0.48$ nm stays negative even if correlation (about $-0.16$ nm there) is replaced by $+0.1$ nm and the two positive corrections found at $n^*$ are added.

GaAs double wells with separate contacts are a real setting for this measurement, and the material parameters used here are rough values. Thickness is the sheet assumption that your device breaks most strongly, and it moves the answer from $7.4\times10^{10}$ to roughly $1.2$ to $1.3\times10^{11}\ \mathrm{cm^{-2}}$. Disorder is absent from the model. At low enough density a real layer breaks into puddles and stops screening, so $\lambda_1$ must turn upwards and $R$ must head towards 1. Where that happens depends on the sample, and the lowest row of the table is the one most exposed to it.

## Computed values

```
effective mass 0.067 m_e, dielectric constant 12.9
well 10.0 nm, barrier 15.0 nm, offset 0.25 eV
layer spacing d = 25.0 nm, gate distance D = 100.0 nm
layer 2 density = 20.0 e10 cm^-2
effective Bohr radius aB = 10.189 nm, Ha* = 10.956 meV
free-electron length aB/4 = 2.547 nm
free-electron penetration R = 8.46 %
Density n* of sign change (1e10 cm^-2) and rs there:
  sheet, exchange only: 6.21, rs = 2.221
  sheet, with correlation (AMGB fit): 7.41, rs = 2.034
  sheet, with correlation (Tanatar-Ceperley): 7.41, rs = 2.034
  well, exchange only: 14.65, rs = 1.447
  well, with sheet correlation: 16.53, rs = 1.362
mean distance <|z-z'|> in well = 2.801 nm
direct thickness term in L = -1.401 nm
exchange thickness term in L at well n* = +0.504 nm
L2 sheet = 1.056 nm, L2 well = 0.145 nm
geometric capacitance eps/D = 114.22 nF/cm^2
n1(1e10 cm^-2) rs | sheet: L1(nm) R(%) | well: L1(nm) R(%) | one-layer C, well (nF/cm^2)
    40 0.876 | +1.512 +5.48 | +0.544 +2.12 | 113.60
    30 1.011 | +1.343 +4.90 | +0.400 +1.57 | 113.76
    20 1.238 | +1.056 +3.89 | +0.145 +0.57 | 114.05
    15 1.430 | +0.809 +3.01 | -0.081 -0.32 | 114.31
    10 1.751 | +0.384 +1.45 | -0.479 -1.94 | 114.77
     7 2.093 | -0.081 -0.31 | -0.922 -3.81 | 115.28
     5 2.476 | -0.617 -2.43 | -1.440 -6.07 | 115.89
     3 3.197 | -1.660 -6.81 | -2.459 -10.84 | 117.10
Gate field change 1 kV/cm at n1 = 5e10 cm^-2, well:
  total density change = 7.129 e9 cm^-2
  layer 1 change = 7.562 e9 cm^-2
  layer 2 change = -0.433 e9 cm^-2
  penetrating field = -60.7 V/cm
  gate capacitance, both layers grounded = 115.99 nF/cm^2
Neglected effects at well n*: change of L1, linear shift of n*:
  wave-function distortion: +0.0621 nm, -1.269 e10 cm^-2
  exchange screened by ideal-mirror layer: +0.0156 nm, -0.318 e10 cm^-2
  temperature 1.0 K, sheet exchange: +0.0005 nm, -0.010 e10 cm^-2
Fermi energy at well n* = 5.907 meV
kT = 0.0862 meV
second subband above first by 92.5 meV
tunnel splitting of balanced wells = 2.624 micro-eV
static gate-side field e n*/eps = 0.0232 MV/cm
```
